# Orientation branches of silicon dangling bonds in spin resonance: verification in Python

```python
"""
Result under test: spin-1/2 dangling bonds with axial g tensors along the four
<111> axes, equally populated, give three resonance branches weighted 1:1:2 when
the field turns from [001] in the (1-10) plane, and a single line at [001].
Symbols: theta = angle of field from [001]; g_par, g_perp = g along and across
the bond axis; nu = microwave frequency (GHz); fields in mT.
Branch A: axis [111]; branch B: axis [-1-11]; branch C: axes [1-11] and [-111].
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.stats import norm

MU_B = const.physical_constants["Bohr magneton"][0]
GHZ_PER_MT = MU_B / const.h * 1e-12      # Bohr magneton / h, in GHz per mT
g_par, g_perp = 2.0015, 2.0085           # rough typical values
nu, temperature = 9.4, 300.0             # GHz, K
width_pp = 0.2                           # mT, rough peak-to-peak width
AXES = np.array([[1, 1, 1], [-1, -1, 1], [1, -1, 1], [-1, 1, 1]]) / np.sqrt(3)
SPIN = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
NORMAL = np.array([1, -1, 0]) / np.sqrt(2)   # normal of the rotation plane


def g_tensor(axis):
    return g_perp * np.eye(3) + (g_par - g_perp) * np.outer(axis, axis)


def hamiltonian(axis, field_vector):
    """Zeeman energy in GHz for a field vector in mT."""
    return GHZ_PER_MT * np.einsum("i,ij,jab->ab", field_vector, g_tensor(axis), SPIN)


def resonance_by_diagonalization(axis, direction):
    def mismatch(field):
        low, high = np.linalg.eigvalsh(hamiltonian(axis, field * direction))
        return high - low - nu
    return brentq(mismatch, 100.0, 1000.0, xtol=1e-10)


def all_lines(direction):
    return np.array([resonance_by_diagonalization(n, direction) for n in AXES])


def in_plane(theta):
    return np.array([np.sin(theta) / np.sqrt(2), np.sin(theta) / np.sqrt(2),
                     np.cos(theta)])


def multiplicities(lines, tolerance=1e-5):
    ordered = np.sort(lines)
    cuts = np.where(np.diff(ordered) > tolerance)[0] + 1
    return sorted(len(part) for part in np.split(ordered, cuts))


def branch_cos2(theta):
    c, s = np.cos(theta), np.sin(theta)
    return np.array([(c + np.sqrt(2) * s)**2 / 3, (c - np.sqrt(2) * s)**2 / 3, c**2 / 3])


def g_formula(cos2, perp=g_perp):
    return np.sqrt(perp**2 + (g_par**2 - perp**2) * cos2)


def field_formula(cos2, perp=g_perp):
    return nu / (GHZ_PER_MT * g_formula(cos2, perp))


# Branch positions, weights and constant mean of g^2 over the rotation
g0 = np.sqrt((g_par**2 + 2 * g_perp**2) / 3)
B0 = nu / (GHZ_PER_MT * g0)
for degrees in range(3, 180, 3):
    theta = np.radians(degrees)
    numeric = all_lines(in_plane(theta))
    a, b, c = field_formula(branch_cos2(theta))
    assert np.allclose(numeric, [a, b, c, c], rtol=0, atol=1e-7)
    assert abs(np.mean((nu / GHZ_PER_MT / numeric)**2) - g0**2) < 1e-8
    if degrees != 90:
        assert multiplicities(numeric) == [1, 1, 2]
theta_111 = np.arctan(np.sqrt(2))
assert multiplicities(all_lines(in_plane(0.0))) == [4]
assert abs(all_lines(in_plane(0.0))[0] - B0) < 1e-7
assert multiplicities(all_lines(in_plane(theta_111))) == [1, 3]
assert multiplicities(all_lines(in_plane(np.pi - theta_111))) == [1, 3]
assert multiplicities(all_lines(in_plane(np.pi / 2))) == [2, 2]
# Other planes through [001]: (110) agrees, (100)-type does not
t = np.radians(30)
other_110 = np.array([np.sin(t) / np.sqrt(2), -np.sin(t) / np.sqrt(2), np.cos(t)])
assert multiplicities(all_lines(other_110)) == [1, 1, 2]
assert multiplicities(all_lines(np.array([np.sin(t), 0, np.cos(t)]))) == [2, 2]

# Linear opening of A and B near [001]
opening = B0 * (g_perp**2 - g_par**2) / (2 * g0**2) * 2 * np.sqrt(2) / 3
small = np.radians(2)
lines = all_lines(in_plane(small))
split_2deg = lines[0] - lines[1]
c_offset_2deg = abs(lines[2] - (lines[0] + lines[1]) / 2)
assert abs(split_2deg / (opening * np.sin(2 * small)) - 1) < 5e-3
lines = all_lines(in_plane(2 * small))
c_offset_4deg = abs(lines[2] - (lines[0] + lines[1]) / 2)
assert abs(c_offset_4deg / c_offset_2deg - 4) < 0.1      # quadratic growth
theta_width = 0.5 * np.arcsin(width_pp / opening)
lines = all_lines(in_plane(theta_width))
assert abs((lines[0] - lines[1]) / width_pp - 1) < 5e-3

# Angle of best separation: scan against closed form (equal spacing in g^2);
# field is not quite linear in g^2, which moves the optimum by some 0.04 degree
theta_best = np.arctan(3 * np.sqrt(2))
scan = np.radians(np.arange(0, 90.005, 0.01))
gaps = np.diff(np.sort(field_formula(branch_cos2(scan)), axis=0), axis=0).min(axis=0)
theta_scan = scan[np.argmax(gaps)]
assert abs(np.degrees(theta_scan - theta_best)) < 0.1
assert np.allclose(branch_cos2(theta_best), np.array([49, 25, 1]) / 57)

# Field-swept line areas from eigenvectors, microwave field along plane normal
direction = in_plane(theta_best)
strengths = []
for axis in AXES:
    vectors = np.linalg.eigh(hamiltonian(axis, direction))[1]
    drive = np.einsum("i,ij,jab->ab", NORMAL, g_tensor(axis), SPIN)
    moment = abs(vectors[:, 1].conj() @ drive @ vectors[:, 0])**2
    u = g_tensor(axis) @ direction
    g_eff = np.linalg.norm(u)
    v = g_tensor(axis) @ NORMAL
    assert abs(moment - (v @ v - (u @ v / g_eff)**2) / 4) < 1e-12
    strengths.append(moment / g_eff)
area_B = strengths[1] / strengths[0]
area_C = (strengths[2] + strengths[3]) / strengths[0]
assert abs(area_B - 1) < 0.01 and abs(area_C / 2 - 1) < 0.01

# Terrace types from a neighbour search in the diamond lattice (unit a/4)
fcc = [np.array(p) for p in itertools.product(range(-4, 5, 2), repeat=3)
       if sum(p) % 4 == 0]
atoms = fcc + [p + 1 for p in fcc]


def terrace_weights(atom):
    """Branch weights A, B, C of the bonds that point out of an (001) surface."""
    bonds = [p - atom for p in atoms if np.sum((p - atom)**2) == 3]
    assert len(bonds) == 4
    result = np.zeros(3)
    for bond in (d for d in bonds if d[2] > 0):
        fit = abs(AXES @ bond) / np.sqrt(3)
        result[min(int(np.argmax(fit)), 2)] += 0.5
    return result


first, second = terrace_weights(np.zeros(3)), terrace_weights(np.ones(3))
equal_mix = 0.5 * first + 0.5 * second
assert np.allclose(equal_mix / equal_mix[0], [1, 1, 2])
fraction = 0.6
unequal = fraction * first + (1 - fraction) * second
assert abs(unequal[2] / unequal[0] - 2 * (1 - fraction) / fraction) < 1e-12

# Tilt of the rotation plane splits branch C
tilt = np.radians(2)
tilted = all_lines(np.cos(tilt) * direction + np.sin(tilt) * NORMAL)
tilt_split = abs(tilted[2] - tilted[3])
B_best = field_formula(branch_cos2(theta_best))
g_best = g_formula(branch_cos2(theta_best))
tilt_formula = (B_best[2] * (g_perp**2 - g_par**2) / (2 * g_best[2]**2)
                * 2 * np.sqrt(2) / 3 * np.cos(theta_best) * np.sin(2 * tilt))
assert abs(tilt_split / tilt_formula - 1) < 5e-3

# Spread of g_perp: width by quadrature against first-order formula
spread = 0.0008                              # rough standard deviation of g_perp
nodes, weights = np.polynomial.hermite.hermgauss(12)
weights = weights / weights.sum()
cos2_best = branch_cos2(theta_best)
strain_sigma = B_best * g_perp * (1 - cos2_best) * spread / g_best**2
for k in range(3):
    sample = field_formula(cos2_best[k], g_perp + np.sqrt(2) * spread * nodes)
    mean = weights @ sample
    deviation = np.sqrt(weights @ (sample - mean)**2)
    assert abs(deviation / strain_sigma[k] - 1) < 0.01
base_sigma = width_pp / 2                    # Gaussian: peak-to-peak width = 2 sigma
total_sigma = np.hypot(base_sigma, strain_sigma)

# Derivative heights of isolated lines, measured on a grid
grid = np.linspace(-1.5, 1.5, 6001)
populations = np.array([1.0, 1.0, 2.0])
heights = np.array([np.ptp(np.gradient(p * norm.pdf(grid, 0, s), grid))
                    for p, s in zip(populations, total_sigma)])
heights /= heights[0]
assert np.allclose(heights, populations * (total_sigma[0] / total_sigma)**2, rtol=1e-3)

# Areas between midpoints of neighbouring lines, total normalized to four
edges = np.array([-np.inf, (B_best[2] + B_best[1]) / 2,
                  (B_best[1] + B_best[0]) / 2, np.inf])
abundance, neighbour_split = 0.047, 1.5      # rough 29Si share; rough splitting, mT
one_neighbour = 3 * abundance * (1 - abundance)**2


def window_areas(sigmas, satellite_share):
    total = np.zeros(3)
    for centre, sigma, population in zip(B_best, sigmas, populations):
        for shift, share in ((0, 1 - satellite_share),
                             (neighbour_split / 2, satellite_share / 2),
                             (-neighbour_split / 2, satellite_share / 2)):
            total += population * share * np.diff(norm.cdf(edges, centre + shift, sigma))
    return total[::-1]                       # order A, B, C


ideal_areas = window_areas([base_sigma] * 3, 0.0)
assert np.allclose(ideal_areas, populations, rtol=0.02)
strained_areas = window_areas(total_sigma, 0.0)
satellite_areas = window_areas(total_sigma, one_neighbour)

density = 1e12                               # per cm2, rough
distance = 1 / np.sqrt(density * 1e4)
dipolar = 2 * const.mu_0 / (4 * np.pi) * MU_B / distance**3 * 1e3
polarization = np.tanh(const.h * nu * 1e9 / (2 * const.k * temperature))
pb1_fields = nu / (GHZ_PER_MT * np.array([2.0075, 2.002]))   # rough g range


def triple(values, digits):
    return " ".join(f"{x:.{digits}f}" for x in values)


print(f"g_par, g_perp (rough inputs): {g_par:.4f} {g_perp:.4f}")
print(f"frequency: {nu:.1f} GHz; temperature: {temperature:.0f} K")
print(f"peak-to-peak width (rough input): {width_pp:.2f} mT")
print(f"Bohr magneton / h: {GHZ_PER_MT:.7f} GHz/mT")
print(f"single line at [001]: g0 = {g0:.5f}, B0 = {B0:.3f} mT")
extremes = field_formula(np.array([0.0, 1.0]))
print(f"field at g_perp, at g_par: {triple(extremes, 3)} mT")
print(f"full span of pattern: {extremes[1] - extremes[0]:.3f} mT")
for name, angle in (("[001]", 0.0), ("30 deg", t), ("[111]", theta_111),
                    ("best", theta_best), ("[110]", np.pi / 2)):
    cos2 = branch_cos2(angle)
    print(f"{name}, theta = {np.degrees(angle):.2f} deg; order A B C")
    print(f"  cos2: {triple(cos2, 4)}; g: {triple(g_formula(cos2), 5)}")
    print(f"  B: {triple(field_formula(cos2), 3)} mT;"
          f" multiplicities {multiplicities(all_lines(in_plane(angle)))}")
print(f"best angle by scan in field: {np.degrees(theta_scan):.2f} deg")
print(f"spacings at best angle B-C, A-B: {B_best[1] - B_best[2]:.3f}"
      f" {B_best[0] - B_best[1]:.3f} mT")
print(f"coefficient of sin(2 theta) in A-B splitting: {opening:.3f} mT")
print(f"A-B splitting at 2 deg: {split_2deg:.4f} mT")
print(f"C offset from A,B mean at 2 and 4 deg: {c_offset_2deg:.5f} {c_offset_4deg:.5f} mT")
print(f"angle where A-B splitting equals width: {np.degrees(theta_width):.2f} deg")
print(f"areas with transition strengths A:B:C = 1:{area_B:.4f}:{area_C:.4f}")
print(f"terrace type 1 weights A B C: {triple(first, 2)}")
print(f"terrace type 2 weights A B C: {triple(second, 2)}")
print(f"C/A ratio at terrace fraction {fraction:.1f}: {unequal[2] / unequal[0]:.3f}")
print(f"C splitting for 2 deg plane tilt at best angle: {tilt_split:.4f} mT")
print(f"g_perp spread (rough input): {spread:.4f}")
print(f"sigma from g spread A B C: {triple(strain_sigma, 3)} mT")
print(f"total sigma A B C: {triple(total_sigma, 3)} mT")
print(f"derivative heights A:B:C: {triple(heights, 2)}")
print(f"window areas A B C, no g spread: {triple(ideal_areas, 3)}")
print(f"window areas A B C, with g spread: {triple(strained_areas, 3)}")
print(f"window areas A B C, also neighbour 29Si: {triple(satellite_areas, 3)}")
print(f"29Si share (rough): {abundance:.3f}; one 29Si in 3 neighbours: {one_neighbour:.3f}")
print(f"neighbour 29Si splitting (rough input): {neighbour_split:.1f} mT")
print(f"density (rough): {density:.0e} cm^-2; distance: {distance * 1e9:.0f} nm")
print(f"dipolar field at that distance: {dipolar:.4f} mT")
print(f"thermal spin polarization: {polarization:.2e}")
print(f"Pb1 field range (rough g 2.0075 to 2.002): {triple(pb1_fields, 2)} mT")
print("all good")
```

Printed output:

```
g_par, g_perp (rough inputs): 2.0015 2.0085
frequency: 9.4 GHz; temperature: 300 K
peak-to-peak width (rough input): 0.20 mT
Bohr magneton / h: 0.0139962 GHz/mT
single line at [001]: g0 = 2.00617, B0 = 334.772 mT
field at g_perp, at g_par: 334.383 335.553 mT
full span of pattern: 1.169 mT
[001], theta = 0.00 deg; order A B C
  cos2: 0.3333 0.3333 0.3333; g: 2.00617 2.00617 2.00617
  B: 334.772 334.772 334.772 mT; multiplicities [4]
30 deg, theta = 30.00 deg; order A B C
  cos2: 0.8249 0.0084 0.2500; g: 2.00273 2.00844 2.00675
  B: 335.347 334.393 334.674 mT; multiplicities [1, 1, 2]
[111], theta = 54.74 deg; order A B C
  cos2: 1.0000 0.1111 0.1111; g: 2.00150 2.00772 2.00772
  B: 335.553 334.513 334.513 mT; multiplicities [1, 3]
best, theta = 76.74 deg; order A B C
  cos2: 0.8596 0.4386 0.0175; g: 2.00248 2.00543 2.00838
  B: 335.388 334.895 334.404 mT; multiplicities [1, 1, 2]
[110], theta = 90.00 deg; order A B C
  cos2: 0.6667 0.6667 0.0000; g: 2.00384 2.00384 2.00850
  B: 335.162 335.162 334.383 mT; multiplicities [2, 2]
best angle by scan in field: 76.77 deg
spacings at best angle B-C, A-B: 0.491 0.493 mT
coefficient of sin(2 theta) in A-B splitting: 1.101 mT
A-B splitting at 2 deg: 0.0768 mT
C offset from A,B mean at 2 and 4 deg: 0.00095 0.00381 mT
angle where A-B splitting equals width: 5.23 deg
areas with transition strengths A:B:C = 1:0.9985:1.9849
terrace type 1 weights A B C: 0.50 0.50 0.00
terrace type 2 weights A B C: 0.00 0.00 1.00
C/A ratio at terrace fraction 0.6: 1.333
C splitting for 2 deg plane tilt at best angle: 0.0176 mT
g_perp spread (rough input): 0.0008
sigma from g spread A B C: 0.019 0.075 0.131 mT
total sigma A B C: 0.102 0.125 0.165 mT
derivative heights A:B:C: 1.00 0.66 0.76
window areas A B C, no g spread: 1.000 1.007 1.993
window areas A B C, with g spread: 1.017 1.095 1.889
window areas A B C, also neighbour 29Si: 1.082 1.044 1.874
29Si share (rough): 0.047; one 29Si in 3 neighbours: 0.128
neighbour 29Si splitting (rough input): 1.5 mT
density (rough): 1e+12 cm^-2; distance: 10 nm
dipolar field at that distance: 0.0019 mT
thermal spin polarization: 7.52e-04
Pb1 field range (rough g 2.0075 to 2.002): 334.55 335.47 mT
all good
```
